# Joining an exponential tail to a Gaussian implant profile: a program that tests the result

```python
# Result under test: a Gaussian implant core joined to an exponential tail with
# continuous value and slope has its joining point at
#     x_join = Rp + sigma^2 / L .
# Rp: projected range of the core (nm); sigma: straggle of the core (nm);
# L: 1/e decay length of the tail (nm); dose: retained atoms per cm^2;
# background: opposite doping of the wafer (cm^-3).
# The joining point is found here from finite-difference slopes, and all
# profiles used in the tests are built on that numerical point.
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erf, erfc
from scipy.constants import k as k_B, e as q_e

NM_TO_CM = 1e-7


def gauss(x, Rp, sigma):
    return np.exp(-(x - Rp)**2 / (2 * sigma**2))


def slopes_at(c, Rp, sigma, L):
    """Relative slopes of core and value-matched tail at trial point c."""
    h = 1e-3 * min(sigma, L)
    level = gauss(c, Rp, sigma)

    def tail(x):
        return level * np.exp(-(x - c) / L)

    core_slope = (gauss(c + h, Rp, sigma) - gauss(c - h, Rp, sigma)) / (2 * h)
    tail_slope = (tail(c + h) - tail(c - h)) / (2 * h)
    return core_slope / level, tail_slope / level


def find_join(Rp, sigma, L):
    """Scan for all points of equal slope; return the list of roots."""
    def mismatch(c):
        core, tail = slopes_at(c, Rp, sigma, L)
        return tail - core
    grid = np.linspace(Rp - 6 * sigma, Rp + 6 * sigma, 1000)
    values = np.array([mismatch(c) for c in grid])
    places = np.where(values[:-1] * values[1:] < 0)[0]
    return [brentq(mismatch, grid[i], grid[i + 1], xtol=1e-10) for i in places]


def shape(x, Rp, sigma, L, c):
    """Joined profile divided by its peak value."""
    if x <= c:
        return gauss(x, Rp, sigma)
    return gauss(c, Rp, sigma) * np.exp(-(x - c) / L)


def integral(weight, Rp, sigma, L, c):
    """Integral of weight(x) * shape(x) from the surface into the depth."""
    def f(x):
        return weight(x) * shape(x, Rp, sigma, L, c)
    return quad(f, 0, c, epsabs=1e-11)[0] + quad(f, c, c + 50 * L, epsabs=1e-11)[0]


# General tests on three parameter sets, with L both below and above sigma
largest_error = 0.0
for Rp_t, s_t, L_t in [(110., 40., 20.), (50., 20., 35.), (200., 60., 25.)]:
    roots = find_join(Rp_t, s_t, L_t)
    assert len(roots) == 1
    c = roots[0]
    error = abs(c - (Rp_t + s_t**2 / L_t))
    largest_error = max(largest_error, error)
    assert error < 1e-3
    level = gauss(c, Rp_t, s_t)
    assert abs(level / np.exp(-s_t**2 / (2 * L_t**2)) - 1) < 1e-4
    # tail continued back to the peak depth
    back = level * np.exp(-(Rp_t - c) / L_t)
    assert abs(back / np.exp(s_t**2 / (2 * L_t**2)) - 1) < 1e-4
    # decay length recovered from the drop between peak and joining point
    assert abs(s_t / np.sqrt(2 * np.log(1 / level)) / L_t - 1) < 1e-4
    # tail lies above the Gaussian on both sides of the joining point
    for x in c + s_t * np.array([-2.0, -0.7, 0.5, 1.8]):
        log_ratio = np.log(level * np.exp(-(x - c) / L_t) / gauss(x, Rp_t, s_t))
        assert log_ratio > 0
        assert abs(log_ratio - (x - c)**2 / (2 * s_t**2)) < 1e-4
    # one-sided curvatures of the logarithm of the joined profile
    h = 0.05 * s_t
    curvature = []
    for side in (-1, 1):
        y = [np.log(shape(c + side * n * h, Rp_t, s_t, L_t, c)) for n in range(3)]
        curvature.append((y[0] - 2 * y[1] + y[2]) / h**2)
    assert abs(curvature[0] * s_t**2 + 1) < 1e-6
    assert abs(curvature[1] * s_t**2) < 1e-6
    # dose integral against the closed form
    a = s_t / L_t
    closed = (s_t * np.sqrt(np.pi / 2) * (erf(Rp_t / (s_t * np.sqrt(2)))
              + erf(a / np.sqrt(2))) + L_t * np.exp(-a**2 / 2))
    numeric = integral(lambda x: 1.0, Rp_t, s_t, L_t, c)
    assert abs(numeric / closed - 1) < 1e-7

# Worked example: boron in silicon near 30 keV, rough typical values
Rp, sigma, L = 110.0, 40.0, 20.0
dose, background = 1e13, 1e15
join = find_join(Rp, sigma, L)[0]
width = integral(lambda x: 1.0, Rp, sigma, L, join)
peak = dose / (width * NM_TO_CM)
N_join = peak * gauss(join, Rp, sigma)
tail_share = quad(lambda x: shape(x, Rp, sigma, L, join),
                  join, join + 50 * L)[0] / width


def profile(x):
    return peak * shape(x, Rp, sigma, L, join)


depth = brentq(lambda x: np.log(profile(x) / background), join, join + 30 * L)
assert N_join > background
assert abs(depth - (join + L * np.log(N_join / background))) < 1e-6

# Pure Gaussian with the same retained dose
gauss_width = quad(lambda x: gauss(x, Rp, sigma), 0, Rp + 10 * sigma,
                   points=[Rp])[0]
gauss_peak = dose / (gauss_width * NM_TO_CM)
gauss_depth = brentq(lambda x: np.log(gauss_peak * gauss(x, Rp, sigma)
                                      / background), Rp, Rp + 10 * sigma)
assert depth > gauss_depth

# Mean and standard deviation of the whole profile are not Rp and sigma
mean = integral(lambda x: x, Rp, sigma, L, join) / width
spread = np.sqrt(integral(lambda x: (x - mean)**2, Rp, sigma, L, join) / width)
wrong_join = mean + spread**2 / L
assert abs(wrong_join - join) > 1.0

# Slopes at a wrongly chosen joining point, one straggle beyond the peak
core_slope, tail_slope = slopes_at(Rp + sigma, Rp, sigma, L)
assert abs(core_slope - tail_slope) > 0.01

# Neglected effect: uncertainty of the decay length
L_long = 1.1 * L
join_long = find_join(Rp, sigma, L_long)[0]
width_long = integral(lambda x: 1.0, Rp, sigma, L_long, join_long)
N_join_long = dose * gauss(join_long, Rp, sigma) / (width_long * NM_TO_CM)
depth_long = join_long + L_long * np.log(N_join_long / background)
step = 1e-2
derivative = (find_join(Rp, sigma, L + step)[0]
              - find_join(Rp, sigma, L - step)[0]) / (2 * step)
assert abs(derivative + sigma**2 / L**2) < 1e-3

# Neglected effect: skewness of the core, Gram-Charlier form
skewness = -0.3


def skew_core(x):
    u = (x - Rp) / sigma
    return np.exp(-u**2 / 2) * (1 + skewness / 6 * (u**3 - 3 * u))


def skew_mismatch(x):
    h = 1e-3
    return np.log(skew_core(x + h) / skew_core(x - h)) / (2 * h) + 1 / L


skew_join = brentq(skew_mismatch, Rp + sigma, Rp + 2 * sigma)
skew_width = quad(skew_core, 0, skew_join)[0] + L * skew_core(skew_join)
skew_level = dose * skew_core(skew_join) / (skew_width * NM_TO_CM)
skew_depth = skew_join + L * np.log(skew_level / background)

# Neglected effects: Gaussian part outside the surface, atoms in the far tail
outside = sigma * np.sqrt(np.pi / 2) * erfc(Rp / (sigma * np.sqrt(2))) / width
beyond = quad(lambda x: shape(x, Rp, sigma, L, join),
              depth, depth + 50 * L)[0] / width

# Neglected effect: diffusion during annealing (rough boron diffusivity)
temperature, anneal_time = 1273.0, 10.0
D0, activation, enhancement = 0.8, 3.5, 30.0
D = D0 * np.exp(-activation * q_e / (k_B * temperature))


def diffused_depth(Dt):
    """Depth at background level after diffusion; Dt in nm^2.

    The surface is many diffusion lengths away and does not matter here.
    """
    s = np.sqrt(2 * Dt)

    def concentration(x):
        low, high = max(0.0, x - 10 * s), x + 10 * s

        def f(y):
            return (profile(y) / background * np.exp(-(x - y)**2 / (2 * s**2))
                    / (s * np.sqrt(2 * np.pi)))
        cuts = sorted({low, high, x} | ({join} if low < join < high else set()))
        return sum(quad(f, p, r, epsabs=1e-10)[0]
                   for p, r in zip(cuts[:-1], cuts[1:]))
    return brentq(lambda x: np.log(concentration(x)), depth - 20, depth + 80,
                  xtol=1e-7)


diffusion = []
for factor in (1.0, enhancement):
    Dt = factor * D * anneal_time / NM_TO_CM**2
    shift = diffused_depth(Dt) - depth
    # small tolerance: the core near the joining point is not exponential
    assert abs(shift - Dt / L) < 0.2
    diffusion.append((factor, Dt, np.sqrt(2 * Dt), shift, Dt / L))

print("Boron in silicon near 30 keV, rough typical inputs")
print(f"projected range Rp = {Rp:.1f} nm")
print(f"core straggle sigma = {sigma:.1f} nm")
print(f"tail decay length L = {L:.1f} nm")
print(f"retained dose = {dose:.2e} cm^-2")
print(f"background doping = {background:.2e} cm^-3")
print(f"joining point from numerical slopes = {join:.3f} nm")
print(f"joining point from formula = {Rp + sigma**2 / L:.3f} nm")
print(f"largest formula error, three test sets = {largest_error:.1e} nm")
print(f"joining level / peak = {N_join / peak:.4f}")
print(f"effective width dose/peak = {width:.3f} nm")
print(f"peak concentration = {peak:.4e} cm^-3")
print(f"concentration at joining point = {N_join:.4e} cm^-3")
print(f"share of dose in tail = {100 * tail_share:.2f} %")
print(f"metallurgical depth, joined profile = {depth:.2f} nm")
print(f"peak of pure Gaussian, same dose = {gauss_peak:.4e} cm^-3")
print(f"metallurgical depth, pure Gaussian = {gauss_depth:.2f} nm")
print(f"depth added by tail = {depth - gauss_depth:.2f} nm")
print(f"log slope of core at Rp+sigma = {core_slope:.5f} nm^-1")
print(f"log slope of tail at Rp+sigma = {tail_slope:.5f} nm^-1")
x_probe = 250.0
print(f"tail / continued core at {x_probe:.0f} nm = "
      f"{profile(x_probe) / (peak * gauss(x_probe, Rp, sigma)):.3f}")
print(f"mean depth of whole profile = {mean:.2f} nm")
print(f"standard deviation of whole profile = {spread:.2f} nm")
print(f"wrong joining point from these moments = {wrong_join:.2f} nm")
print("Neglected effects")
print(f"d(joining point)/dL = {derivative:.3f} (nm per nm)")
print(f"L raised to {L_long:.1f} nm: joining point = {join_long:.2f} nm")
print(f"L raised to {L_long:.1f} nm: metallurgical depth = {depth_long:.2f} nm")
print(f"core skewness assumed = {skewness:.2f}")
print(f"joining point with skewness = {skew_join:.2f} nm")
print(f"metallurgical depth with skewness = {skew_depth:.2f} nm")
print(f"Gaussian part outside surface / dose = {100 * outside:.3f} %")
print(f"dose beyond metallurgical depth = {100 * beyond:.4f} %")
print(f"anneal = {temperature:.0f} K for {anneal_time:.0f} s")
print(f"diffusivity prefactor = {D0:.2f} cm^2/s, activation = {activation:.2f} eV")
print(f"intrinsic diffusivity = {D:.3e} cm^2/s")
for factor, Dt, s, shift, estimate in diffusion:
    print(f"enhancement {factor:.0f}: Dt = {Dt:.2f} nm^2, sqrt(2Dt) = {s:.2f} nm")
    print(f"  depth shift = {shift:.3f} nm, estimate Dt/L = {estimate:.3f} nm")
print("ALL CHECKS PASSED")
```

It prints:

```
Boron in silicon near 30 keV, rough typical inputs
projected range Rp = 110.0 nm
core straggle sigma = 40.0 nm
tail decay length L = 20.0 nm
retained dose = 1.00e+13 cm^-2
background doping = 1.00e+15 cm^-3
joining point from numerical slopes = 190.000 nm
joining point from formula = 190.000 nm
largest formula error, three test sets = 1.2e-05 nm
joining level / peak = 0.1353
effective width dose/peak = 100.392 nm
peak concentration = 9.9610e+17 cm^-3
concentration at joining point = 1.3481e+17 cm^-3
share of dose in tail = 2.70 %
metallurgical depth, joined profile = 288.08 nm
peak of pure Gaussian, same dose = 1.0003e+18 cm^-3
metallurgical depth, pure Gaussian = 258.68 nm
depth added by tail = 29.40 nm
log slope of core at Rp+sigma = -0.02500 nm^-1
log slope of tail at Rp+sigma = -0.05000 nm^-1
tail / continued core at 250 nm = 3.080
mean depth of whole profile = 110.90 nm
standard deviation of whole profile = 40.30 nm
wrong joining point from these moments = 192.10 nm
Neglected effects
d(joining point)/dL = -4.000 (nm per nm)
L raised to 22.0 nm: joining point = 182.73 nm
L raised to 22.0 nm: metallurgical depth = 298.18 nm
core skewness assumed = -0.30
joining point with skewness = 178.48 nm
metallurgical depth with skewness = 287.27 nm
Gaussian part outside surface / dose = 0.298 %
dose beyond metallurgical depth = 0.0200 %
anneal = 1273 K for 10 s
diffusivity prefactor = 0.80 cm^2/s, activation = 3.50 eV
intrinsic diffusivity = 1.113e-14 cm^2/s
enhancement 1: Dt = 11.13 nm^2, sqrt(2Dt) = 4.72 nm
  depth shift = 0.557 nm, estimate Dt/L = 0.557 nm
enhancement 30: Dt = 334.03 nm^2, sqrt(2Dt) = 25.85 nm
  depth shift = 16.701 nm, estimate Dt/L = 16.702 nm
ALL CHECKS PASSED
```
